**Vacancy sheet density and the effective work function of a hafnia gate stack**

For an ideal gate, a sheet of N doubly positive vacancies per area at distance d lowers the apparent effective work function by Δ = 2e²Nd/(ε₀k), where e is the elementary charge, ε₀ the vacuum permittivity and k the relative permittivity of hafnia. With k = 20, d = 1 nm and Δ = 0.5 eV, the required density is 2.76 × 10¹³ cm⁻². The program solves Poisson's equation for the gate voltage that removes the silicon field, and asserts the shift for a sheet, for a slab with the same centre, and for the intercept at zero equivalent oxide thickness. It also asserts the Thomas–Fermi screening correction, the mean and random spread of the potential of point vacancies with their images, and the tunnelling decay. The output shows a random spread of about 65 mV in uniform hafnia. A free-electron gate with a sharp edge adds a drop of 0.60 V and reduces the required density to 1.25 × 10¹³ cm⁻². That gate model leaves out the outward spill of electrons, so its correction is an estimate of sensitivity rather than a prediction for a real metal.

## Numerical check

```python
# Result under test: a sheet of N doubly positive vacancies per area, at
# distance d from an ideal gate in hafnia of relative permittivity k, lowers
# the apparent effective work function by 2 e^2 N d / (eps0 k).
# Hence N = eps0 k Delta / (2 e^2 d) for a lowering Delta.
# Internal units: nm, V, elementary charge e; energies in eV.
# x runs from gate (0) to silicon; flat band means zero field in silicon.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded

eps0 = const.epsilon_0 * 1e-9 / const.e       # e/(V nm)
k_hf, k_ox = 20.0, 3.9
distance, lowering, charge_number = 1.0, 0.5, 2
t_hf, t_ox = 3.0, 1.0

density = eps0 * k_hf * lowering / (charge_number * distance)  # nm^-2
sheet_charge = charge_number * density                         # e/nm^2
field = sheet_charge / (eps0 * k_hf)                           # V/nm


def solve_tridiagonal(lower, diagonal, upper, rhs):
    bands = np.zeros((3, len(diagonal)))
    bands[0, 1:] = upper
    bands[1] = diagonal
    bands[2, :-1] = lower
    return solve_banded((1, 1), bands, rhs)


def flat_band_voltage(positions, charges, oxide=t_ox, interface_charge=0.0,
                      screening=None, step=0.005):
    """Gate voltage giving zero silicon field; equal bare work functions."""
    metal = 1.0 if screening else 0.0
    count = int(round((metal + t_hf + oxide) / step)) + 1
    x = np.arange(count) * step - metal
    middle = x[:-1] + step / 2
    relative = np.where(middle < 0, 1.0,
                        np.where(middle < t_hf, k_hf, k_ox))
    link = eps0 * relative / step
    source = np.zeros(count)
    index = np.rint((np.asarray(positions) + metal) / step).astype(int)
    np.add.at(source, index, charges)
    response = np.zeros(count)
    if screening:
        response[x < -step / 2] = eps0 * step / screening**2
        response[np.abs(x) < step / 2] = eps0 * step / (2 * screening**2)

    def silicon_displacement(gate_voltage):
        diagonal = np.ones(count)
        diagonal[1:-1] = link[:-1] + link[1:] + response[1:-1]
        lower, upper = -link.copy(), -link.copy()
        upper[0], lower[-1] = 0.0, 0.0
        rhs = source + response * gate_voltage
        rhs[0], rhs[-1] = gate_voltage, 0.0
        potential = solve_tridiagonal(lower, diagonal, upper, rhs)
        return link[-1] * (potential[-2] - potential[-1]) + interface_charge

    at_zero = silicon_displacement(0.0)
    at_one = silicon_displacement(1.0)
    return -at_zero / (at_one - at_zero)


# Ideal sheet, and the same charge spread over a slab with the same centre
shift = flat_band_voltage([distance], [sheet_charge])
assert abs(shift + lowering) < 1e-7
slab_x = np.linspace(0.5, 1.5, 201)
slab_shift = flat_band_voltage(slab_x, np.full(201, sheet_charge / 201))
assert abs(slab_shift + lowering) < 1e-7

# Extrapolation to zero equivalent oxide thickness (EOT)
fixed_charge = 0.01                                         # e/nm^2
oxides = np.array([1.0, 2.0, 3.0, 4.0])
eot = oxides + t_hf * k_ox / k_hf
voltages = np.array([flat_band_voltage([distance], [sheet_charge], t,
                                       fixed_charge) for t in oxides])
slope, intercept = np.polyfit(eot, voltages, 1)
assert abs(intercept + lowering) < 1e-6
assert abs(slope + fixed_charge / (eps0 * k_ox)) < 1e-6

# Screening inside a free-electron gate
electron_density = 5e28                                     # m^-3
fermi = (const.hbar**2 * (3 * np.pi**2 * electron_density)**(2 / 3)
         / (2 * const.m_e))                                 # J
screening = np.sqrt(2 * const.epsilon_0 * fermi
                    / (3 * electron_density * const.e**2)) * 1e9


def electrons_below(energy):
    # Integral over occupied momentum states, two spins
    k_max = np.sqrt(2 * const.m_e * energy) / const.hbar
    return quad(lambda s: s**2, 0, 1)[0] * k_max**3 / np.pi**2


delta_e = 1e-4 * fermi
compressibility = (electrons_below(fermi + delta_e)
                   - electrons_below(fermi - delta_e)) / (2 * delta_e)
screening_check = np.sqrt(const.epsilon_0
                          / (const.e**2 * compressibility)) * 1e9
assert abs(screening_check / screening - 1) < 1e-6
gate_drop = sheet_charge * screening / eps0
screened_shift = flat_band_voltage([distance], [sheet_charge],
                                   screening=screening)
# Tolerance covers the finite mesh within the short screening length
assert abs(screened_shift + lowering + gate_drop) < 0.005
screened_density = (eps0 * lowering / charge_number
                    / (distance / k_hf + screening))
check = flat_band_voltage([distance], [charge_number * screened_density],
                          screening=screening)
assert abs(check + lowering) < 0.003

# Point vacancies and their images, seen at the far side of the hafnia
near, far = t_hf - distance, t_hf + distance
strength = charge_number / (4 * np.pi * eps0 * k_hf)        # V nm


def point_potential(r):
    return strength * (1 / np.sqrt(r**2 + near**2)
                       - 1 / np.sqrt(r**2 + far**2))


mean_potential = quad(lambda r: 2 * np.pi * r * density
                      * point_potential(r), 0, np.inf, limit=200)[0]
assert abs(mean_potential - lowering) < 1e-5
spread = strength * np.sqrt(2 * np.pi * density
                            * np.log((near + far)**2 / (4 * near * far)))
rng = np.random.default_rng(7)
radius, samples = 40.0, 6000
totals = np.empty(samples)
for i in range(samples):
    number = rng.poisson(density * np.pi * radius**2)
    totals[i] = point_potential(radius * np.sqrt(rng.random(number))).sum()
sampled_spread = totals.std()
# Statistical error of the sampled spread is about one percent
assert abs(sampled_spread / spread - 1) < 0.05

# Tunnelling decay from the gate to the vacancy sheet
barrier, mass_ratio = 2.0, 0.2
kappa = np.sqrt(2 * mass_ratio * const.m_e * barrier * const.e) \
    / const.hbar * 1e-9
tunnel_factor = np.exp(-2 * kappa * distance)
mesh, length = 0.005, 6.0
points = int(round(length / mesh)) - 1
kinetic = const.hbar**2 / (2 * mass_ratio * const.m_e * const.e) * 1e18
hop = kinetic / mesh**2
rhs = np.zeros(points)
rhs[0] = hop
wave = solve_tridiagonal(np.full(points - 1, -hop),
                         np.full(points, 2 * hop + barrier),
                         np.full(points - 1, -hop), rhs)
wave_factor = wave[int(round(distance / mesh)) - 1]**2
assert abs(wave_factor / tunnel_factor - 1) < 0.005
attempt_rate = 1e13                                        # s^-1
transfer_time = 1 / (attempt_rate * tunnel_factor)

# Vacancy concentration if the sheet fills a slab 1 nm thick
mass_density, molar_mass = 9.7, 210.5                      # g/cm^3, g/mol
oxygen_density = 2 * mass_density / molar_mass * const.N_A  # cm^-3
slab_density = density * 1e21                              # cm^-3
vacant_fraction = slab_density / oxygen_density
breakdown = 5.0                                            # MV/cm, rough

print(f"Hafnia relative permittivity: {k_hf:.1f}")
print(f"Silica relative permittivity: {k_ox:.1f}")
print(f"Vacancy distance from gate: {distance:.2f} nm")
print(f"Wanted work-function lowering: {lowering:.3f} eV")
print(f"Hafnia thickness: {t_hf:.1f} nm")
print(f"Silica thickness: {t_ox:.1f} nm")
print(f"Required vacancy density: {density*1e14:.3e} cm^-2")
print(f"Same vacancy density: {density:.4f} nm^-2")
print(f"Sheet charge: {sheet_charge*const.e*1e20:.3f} uC/cm2")
print(f"Field between gate and sheet: {field*10:.3f} MV/cm")
print(f"Poisson flat-band shift, sheet: {shift:.5f} V")
print(f"Poisson flat-band shift, 1 nm slab: {slab_shift:.5f} V")
print(f"Fixed charge at silicon: {fixed_charge*1e14:.2e} e/cm2")
for thickness, voltage in zip(eot, voltages):
    print(f"Flat band at EOT {thickness:.3f} nm: {voltage:.4f} V")
print(f"Zero-EOT intercept: {intercept:.5f} V")
print(f"Slope against EOT: {slope:.5f} V/nm")
print(f"Gate electron density (rough): {electron_density/1e6:.2e} cm^-3")
print(f"Gate Fermi energy: {fermi/const.e:.3f} eV")
print(f"Thomas-Fermi length: {screening:.4f} nm")
print(f"Equivalent extra hafnia distance: {k_hf*screening:.3f} nm")
print(f"Extra drop in sharp-edge gate: {gate_drop:.3f} V")
print(f"Poisson shift with this gate: {screened_shift:.3f} V")
print(f"Density needed with this gate: {screened_density*1e14:.3e} cm^-2")
print(f"Mean vacancy spacing N^(-1/2): {density**-0.5:.3f} nm")
print(f"Mean potential from point charges: {mean_potential:.5f} V")
print(f"Random potential spread, formula: {spread*1000:.1f} mV")
print(f"Random potential spread, sampled: {sampled_spread*1000:.1f} mV")
print(f"Tunnel barrier (rough): {barrier:.1f} eV")
print(f"Tunnel mass (rough): {mass_ratio:.2f} electron masses")
print(f"Tunnel decay constant kappa: {kappa:.3f} nm^-1")
print(f"Tunnel factor, formula: {tunnel_factor:.3e}")
print(f"Tunnel factor, wave equation: {wave_factor:.3e}")
print(f"Attempt rate (rough): {attempt_rate:.1e} s^-1")
print(f"Electron transfer time (rough): {transfer_time:.1e} s")
print(f"Hafnia mass density (rough): {mass_density:.1f} g/cm3")
print(f"Oxygen-site density: {oxygen_density:.2e} cm^-3")
print(f"Vacancy density in 1 nm slab: {slab_density:.2e} cm^-3")
print(f"Vacant oxygen fraction in slab: {100*vacant_fraction:.2f} percent")
print(f"Hafnia breakdown field (rough): {breakdown:.1f} MV/cm")
print(f"Local field / breakdown field: {field*10/breakdown:.2f}")
print("success")
```

Output:

```
Hafnia relative permittivity: 20.0
Silica relative permittivity: 3.9
Vacancy distance from gate: 1.00 nm
Wanted work-function lowering: 0.500 eV
Hafnia thickness: 3.0 nm
Silica thickness: 1.0 nm
Required vacancy density: 2.763e+13 cm^-2
Same vacancy density: 0.2763 nm^-2
Sheet charge: 8.854 uC/cm2
Field between gate and sheet: 5.000 MV/cm
Poisson flat-band shift, sheet: -0.50000 V
Poisson flat-band shift, 1 nm slab: -0.50000 V
Fixed charge at silicon: 1.00e+12 e/cm2
Flat band at EOT 1.585 nm: -0.5735 V
Flat band at EOT 2.585 nm: -0.6199 V
Flat band at EOT 3.585 nm: -0.6663 V
Flat band at EOT 4.585 nm: -0.7127 V
Zero-EOT intercept: -0.50000 V
Slope against EOT: -0.04640 V/nm
Gate electron density (rough): 5.00e+22 cm^-3
Gate Fermi energy: 4.949 eV
Thomas-Fermi length: 0.0604 nm
Equivalent extra hafnia distance: 1.208 nm
Extra drop in sharp-edge gate: 0.604 V
Poisson shift with this gate: -1.103 V
Density needed with this gate: 1.252e+13 cm^-2
Mean vacancy spacing N^(-1/2): 1.902 nm
Mean potential from point charges: 0.50000 V
Random potential spread, formula: 65.1 mV
Random potential spread, sampled: 65.4 mV
Tunnel barrier (rough): 2.0 eV
Tunnel mass (rough): 0.20 electron masses
Tunnel decay constant kappa: 3.240 nm^-1
Tunnel factor, formula: 1.533e-03
Tunnel factor, wave equation: 1.533e-03
Attempt rate (rough): 1.0e+13 s^-1
Electron transfer time (rough): 6.5e-11 s
Hafnia mass density (rough): 9.7 g/cm3
Oxygen-site density: 5.55e+22 cm^-3
Vacancy density in 1 nm slab: 2.76e+20 cm^-3
Vacant oxygen fraction in slab: 0.50 percent
Hafnia breakdown field (rough): 5.0 MV/cm
Local field / breakdown field: 1.00
success
```
